\section*{Finding E00 of a Schottky contact from its thermal conductance rise}

\section*{Data and conventions}

A metal makes a contact to a degenerate n-type semiconductor. The zero-bias conductance per area, $G$, is 8.1 percent larger at 300 K than its zero-temperature limit. Barrier and doping are the same at both temperatures. The doping is to be found, together with the tunnelling energy
\begin{equation}
E_{00}=\frac{\hbar}{2}\sqrt{\frac{N}{m\epsilon}} ,
\label{e00}
\end{equation}
where $N$ is the density of ionized donors, $m$ the effective mass and $\epsilon$ the permittivity. With SI values on the right, equation (\ref{e00}) gives $E_{00}$ in eV. All energies below are in eV, so a factor $q$ appears wherever joules are needed.

The semiconductor has one isotropic parabolic band. Its Fermi energy above the bulk band edge is $u_F$, and the barrier top lies $\phi_B$ above the Fermi level. The band bending is $E_b=\phi_B+u_F$. The energy of motion normal to the contact is called $E$ when measured from the Fermi level and $e=E+u_F$ when measured from the bulk band edge. Image force is left out until part (f).

Use $m=0.20\,m_0$, with $m_0$ the free-electron mass, $\epsilon=8.9\,\epsilon_0$ and $\phi_B=0.45$ eV. These are rough values for a metal on heavily doped n-type GaN. At 300 K, $kT=0.02585$ eV.

\section*{(a) Conductance as an energy integral}

\textbf{Question.} Electrons keep their transverse momentum and total energy on crossing. Express $G$ through the transmission $D(E)$ and the Fermi function $f$.

\textbf{Answer.} With two spins, the net current density from semiconductor to metal is
\begin{equation}
J=q\int\frac{2\,d^3k}{(2\pi)^3}\,v_z D\,(f_s-f_m),\qquad k_z>0 .
\end{equation}
The two occupations refer to the two sides. For a parabolic band, $v_z\,dk_z=q\,dE/\hbar$, and the transverse area element is $2\pi k_t\,dk_t=2\pi mq\,dE_t/\hbar^2$. Hence
\begin{equation}
J=\frac{q^3m}{2\pi^2\hbar^3}\int dE\,D\int_0^\infty dE_t\,(f_s-f_m).
\end{equation}
A small forward voltage $V$ raises the semiconductor Fermi level, so $f_s=f(E+E_t-V)$ and $f_m=f(E+E_t)$, with $V$ in volts. The derivative of $D$ with respect to $V$ multiplies $f_s-f_m$, which vanishes at $V=0$. What remains is
\begin{equation}
\int_0^\infty\left[-f'(E+E_t)\right]dE_t=f(E),
\end{equation}
and therefore
\begin{equation}
G=\frac{q^3m}{2\pi^2\hbar^3}\int_{-u_F}^{\infty}D(E)f(E)\,dE .
\label{G}
\end{equation}
The result assumes that the metal has a state for every transverse momentum that arrives.

\section*{(b) The thermal factor}

\textbf{Question.} Near the Fermi level let $D=D_0e^{c_1E}$, and let the band extend downward without limit. Find $G(T)/G(0)$ at fixed $D_0$ and $c_1$.

\textbf{Answer.} At zero temperature the integral is $\int_{-\infty}^0D_0e^{c_1E}dE=D_0/c_1$. At finite temperature put $u=E/kT$ and $a=c_1kT$:
\begin{equation}
\int_{-\infty}^{\infty}\frac{D_0e^{c_1E}}{1+e^{E/kT}}\,dE=D_0kT\,K,\qquad
K=\int_{-\infty}^{\infty}\frac{e^{au}}{1+e^u}\,du .
\end{equation}
To find $K$, integrate the same function of complex $z$ around the rectangle between the lines $\mathrm{Im}\,z=0$ and $\mathrm{Im}\,z=2\pi$. The vertical ends vanish for $0<a<1$. The upper line, run backwards, gives $-e^{2\pi ia}K$. The one enclosed pole, at $z=i\pi$, has residue $e^{i\pi a}/e^{i\pi}=-e^{i\pi a}$. Thus
\begin{equation}
K(1-e^{2\pi ia})=-2\pi i\,e^{i\pi a}
\quad\Rightarrow\quad
K=\frac{2\pi i}{e^{i\pi a}-e^{-i\pi a}}=\frac{\pi}{\sin\pi a}.
\end{equation}
Dividing $D_0kTK$ by $D_0/c_1$ gives
\begin{equation}
\frac{G(T)}{G(0)}=\frac{x}{\sin x},\qquad x=\pi c_1kT,\qquad 0<x<\pi .
\label{ratio}
\end{equation}
Heating moves electrons from below to above the Fermi level, where they tunnel more easily. At $c_1kT=1$ the integral diverges, because the transmission then grows as fast as the Fermi tail falls. A real transmission stops growing near the barrier top, so the exponential form fails before that point.

\section*{(c) What the measured rise determines}

\textbf{Question.} Show that the rise determines $c_1$ uniquely, and find its value.

\textbf{Answer.} The derivative of $x/\sin x$ is $(\sin x-x\cos x)/\sin^2x$. Its numerator is zero at $x=0$ and has derivative $x\sin x>0$ on $(0,\pi)$. The factor therefore rises steadily from 1 to infinity, and each fractional increase $d$ belongs to one $x$.

For small $x$, $\sin x/x=1-x^2/6+x^4/120-\dots$, whose reciprocal is
\begin{equation}
\frac{x}{\sin x}=1+\frac{x^2}{6}+\left(\frac1{36}-\frac1{120}\right)x^4+\dots
=1+\frac{x^2}{6}+\frac{7x^4}{360}+\dots
\end{equation}
Insert $x^2=6d+\beta d^2$. The terms in $d^2$ must cancel, so $\beta/6+7\cdot36/360=0$ and $\beta=-4.2$:
\begin{equation}
x^2=6d-4.2d^2+O(d^3).
\end{equation}
For $d=0.081$ this is $0.486-0.0276=0.458$, so $x\simeq0.677$. The numerical root of $x/\sin x=1.081$ is $x=0.6783$. Then
\begin{equation}
c_1=\frac{x}{\pi kT}=\frac{0.6783}{\pi(0.02585\ \mathrm{eV})}=8.35\ \mathrm{eV^{-1}},
\qquad c_1kT=0.216 .
\end{equation}
The measurement thus gives the logarithmic slope of the transmission. A barrier model is needed to turn it into $E_{00}$.

\section*{(d) The slope for a depletion barrier}

\textbf{Question.} Use the WKB transmission $D=e^{-b}$ to relate $c_1$ to $E_{00}$. When is $c_1=1/E_{00}$?

\textbf{Answer.} Let $s$ be the distance from the metal. For uniform donors and full depletion up to $s=w$, Poisson's equation for the electron energy is $V''=qN/\epsilon$, with $V=V'=0$ at $s=w$. Hence
\begin{equation}
V=E_b\left(1-\frac{s}{w}\right)^2,\qquad w=\sqrt{\frac{2\epsilon E_b}{qN}} .
\end{equation}
The exponent at energy $e$ is
\begin{equation}
b(e)=\frac2\hbar\int_0^{s_t}\sqrt{2mq(V-e)}\,ds ,
\end{equation}
where $V(s_t)=e$. Put $v=1-s/w$ and $r=\sqrt{e/E_b}$:
\begin{align}
b&=\frac{2w\sqrt{2mqE_b}}{\hbar}\int_r^1\sqrt{v^2-r^2}\,dv\\
&=\frac{w\sqrt{2mqE_b}}{\hbar}\left[\sqrt{1-r^2}-r^2\operatorname{arccosh}\frac1r\right].
\end{align}
The elementary integral used here is $\int\sqrt{v^2-r^2}\,dv=\tfrac12[v\sqrt{v^2-r^2}-r^2\ln(v+\sqrt{v^2-r^2})]$. Inserting $w$, the prefactor becomes $(2E_b/\hbar)\sqrt{m\epsilon/N}=E_b/E_{00}$, so
\begin{equation}
b(e)=\frac{1}{E_{00}}\left[\sqrt{E_b(E_b-e)}-e\operatorname{arccosh}\sqrt{\frac{E_b}{e}}\right].
\label{b}
\end{equation}

Now differentiate. The square root gives $-\tfrac12\sqrt{E_b/(E_b-e)}$. The derivative of the arccosh is
\begin{equation}
\frac{d}{de}\operatorname{arccosh}\sqrt{\frac{E_b}{e}}=-\frac{1}{2e}\sqrt{\frac{E_b}{E_b-e}},
\label{dacosh}
\end{equation}
and its factor $-e$ turns this into $+\tfrac12\sqrt{E_b/(E_b-e)}$. The two terms cancel, leaving
\begin{equation}
\frac{db}{de}=-\frac{1}{E_{00}}\operatorname{arccosh}\sqrt{\frac{E_b}{e}} .
\end{equation}
At the Fermi level $e=u_F$. Call the arccosh $L$; then $\cosh^2L=1+\phi_B/u_F$ and $\sinh^2L=\phi_B/u_F$. Since $D=e^{-b}$, the slope is $c_1=-db/de$:
\begin{equation}
c_1=\frac{L}{E_{00}},\qquad L=\operatorname{arcsinh}\sqrt{\frac{\phi_B}{u_F}} .
\label{c1}
\end{equation}
The shortcut $c_1=1/E_{00}$ requires $L=1$, that is $\phi_B/u_F=\sinh^21=1.381$. For $\phi_B\gg u_F$, $L$ tends to $\tfrac12\ln(4\phi_B/u_F)$.

\section*{(e) Recovering the tunnelling energy and doping}

\textbf{Question.} Find $E_{00}$ and $N$ from the data. How sensitive is the answer to the barrier and to the measured rise? Find the contact resistivity $\rho_c=1/G$ at 300 K.

\textbf{Answer.} If $L$ is set to 1, $E_{00}=1/c_1=0.1197$ eV. To avoid assuming $L$, use the zero-temperature Fermi energy of one band with two spins,
\begin{equation}
u_F=\frac{\hbar^2(3\pi^2N)^{2/3}}{2mq}.
\end{equation}
As $N$ grows, $1/E_{00}$ falls as $N^{-1/2}$. $L$ falls too, because $u_F$ rises. Hence $c_1(N)$ decreases steadily from infinity to zero and takes the measured value once. A numerical root search gives $N=7.45\times10^{19}$ cm$^{-3}$. Substituting it back,
\begin{align}
E_{00}&=\frac{\hbar}{2}\sqrt{\frac{7.45\times10^{25}\ \mathrm{m^{-3}}}{(0.20\,m_0)(8.9\,\epsilon_0)}}=0.120\ \mathrm{eV},\\
u_F&=0.323\ \mathrm{eV},\qquad
L=\operatorname{arcsinh}\sqrt{1.394}=1.003,
\end{align}
and $L/E_{00}=1.0034/0.1201=8.35$ eV$^{-1}$, as required. Under full depletion the shortcut works here because $\phi_B/u_F$ happens to lie close to 1.381; part (f) examines that assumption. The high-barrier logarithm would give $L=0.859$ and, at the same $u_F$, $E_{00}=0.103$ eV, which is 14 percent too low within this model.

With the same rise, mass and permittivity, barriers of 0.30, 0.60 and 0.80 eV lead to $E_{00}=0.108$, 0.129 and 0.138 eV. The percentage alone therefore does not fix $E_{00}$.

For the effect of the rise itself, note that $x\propto\sqrt d$ to leading order. From the definition of $L$,
\begin{equation}
\frac{d\ln L}{d\ln u_F}=-\frac{1}{2L}\sqrt{\frac{\phi_B}{E_b}}=-0.38,
\end{equation}
and $u_F\propto N^{2/3}\propto E_{00}^{4/3}$. Taking logarithmic changes of $E_{00}=L/c_1$ gives
\begin{equation}
\left(1+\frac43\times0.38\right)\delta\ln E_{00}=-\delta\ln c_1\simeq-\frac12\,\delta\ln d .
\end{equation}
A reading wrong by 0.5 percentage points changes $d$ by 6.2 percent of itself, and so $E_{00}$ by about 2 percent. Direct inversion agrees: rises of 7.6 and 8.6 percent give 0.123 and 0.118 eV.

For the resistivity, equation (\ref{b}) at $e=u_F$ gives
\begin{equation}
b_F=\frac{\sqrt{0.773\times0.45}-0.323\times1.003}{0.1201}=2.21,\qquad D_0=e^{-b_F}=0.110 .
\end{equation}
Then
\begin{equation}
\rho_c=\left[\frac{q^3m}{2\pi^2\hbar^3}\,\frac{D_0}{c_1}\,\frac{x}{\sin x}\right]^{-1}
=2.2\times10^{-8}\ \Omega\,\mathrm{cm^2}.
\end{equation}

\section*{(f) How far the answer can be trusted}

\textbf{Question.} Examine the finite band depth, the curvature of $b(e)$, the assumption of full depletion and the words ``fixed barrier''. Then compare the model with a real contact.

\textbf{Answer.} \emph{Band depth.} Keep the exponential transmission but stop the band at $E=-u_F$. The hot and cold integrals both lose $D_0e^{-c_1u_F}/c_1$, apart from thermal terms of relative order $e^{-u_F/kT}$. Their difference is unchanged, while the cold integral shrinks by the factor $1-e^{-c_1u_F}$. With $c_1u_F=2.70$, the rise becomes
\begin{equation}
\frac{0.081}{1-e^{-2.70}}=0.087,
\end{equation}
in agreement with the numerical integral, 8.69 percent.

\emph{Curvature.} By equation (\ref{dacosh}),
\begin{equation}
\frac{d^2b}{de^2}=\frac{1}{2eE_{00}}\sqrt{\frac{E_b}{E_b-e}}>0 .
\end{equation}
So $b$ lies above its tangent, and the true $D$ lies below the exponential on both sides of the Fermi level. At low temperature the leading thermal gain is $(\pi^2/6)(kT)^2D'(0)$, which depends on the slope at the Fermi level and is unchanged. The cold integral is smaller, so the relative rise is larger. With the full exponent (\ref{b}) it is 9.6 percent at 300 K.

If $u_F$ and $\phi_B$ are both multiplied by $\lambda$ at fixed $E_{00}$, then $c_1$ stays fixed, the curvature falls as $1/\lambda$ and the band-bottom term falls exponentially. Equation (\ref{ratio}) should then be recovered. Relative to the 8.1 percent rise, the discrepancy is 18, 1.9 and 0.20 percent for $\lambda=1$, 10 and 100, with $u_F$ independent of temperature.

\emph{Chemical potential.} At fixed electron density $u_F$ falls by 1.7 meV between zero and 300 K. Including this brings the predicted rise to 9.0 percent. Demanding 8.1 percent from this fuller WKB model gives $E_{00}=0.124$ eV and $N=8.0\times10^{19}$ cm$^{-3}$. The standard correction, meaning equation (\ref{ratio}) with the slope (\ref{c1}), is thus about 3.5 percent low in $E_{00}$ relative to the fuller model. At the original doping, the fuller model gives $\rho_c=2.7\times10^{-8}\ \Omega\,$cm$^2$.

\emph{Full depletion.} The models so far remove every electron from the bending region. In a degenerate semiconductor electrons remain wherever $V<u_F$. A local zero-temperature estimate of their density is $n=N(1-V/u_F)^{3/2}$. Integrating $V''=q(N-n)/\epsilon$ once gives, for $V>u_F$,
\begin{equation}
(V')^2=\frac{2qN}{\epsilon}\left(V-\frac25u_F\right).
\end{equation}
The barrier above the Fermi level is still a parabola, but its bottom lies $0.4u_F$ higher. In the slope (\ref{c1}) this replaces $u_F$ by $0.6u_F$, so $L=\operatorname{arcsinh}\sqrt{\phi_B/(0.6u_F)}$. The measured $c_1$ then gives $E_{00}=0.136$ eV and $N=9.6\times10^{19}$ cm$^{-3}$. This is a larger change than the corrections above, and the shortcut $1/c_1$ is now about 12 percent low.

\emph{Transmission formula.} With $b_F$ only 2.2, the form $D=e^{-b}$ is itself approximate. Using $D=1/(1+e^b)$ in the fully depleted model changes the predicted rise from 9.0 to 7.5 percent. Neither form contains the prefactor set by the abrupt edge at the metal. For a thick barrier and fast electrons in the metal, this prefactor is proportional to the decay constant at the edge, and so to $\sqrt{\phi_B-E}$. In that limit it lowers the logarithmic slope at the Fermi level by $1/(2\phi_B)=1.1$ eV$^{-1}$. Neither condition holds well here: $b_F$ is 2.2, and for a free-electron metal with a Fermi energy of 5.5 eV the Fermi velocity is only 1.6 times the decay velocity $\sqrt{2q\phi_B/m}$ at the edge. Solving the Schr\"odinger equation numerically for the depleted barrier against that metal, with $\psi$ and $\psi'/m$ continuous, gives a slope about 1.7 eV$^{-1}$ below the WKB value and a rise of 6.0 percent, and the full inversion moves from 0.124 to 0.110 eV. WKB thus makes the inferred $E_{00}$ too high, by about as much as the neglect of the remaining electrons makes it too low. The prefactor also changes $\rho_c$, so the resistivities given here are order-of-magnitude estimates.

\emph{Fixed barrier.} Return to the fully depleted barrier and differentiate equation (\ref{b}) with respect to $E_b$ at fixed $e$. The square root gives $(2E_b-e)/[2\sqrt{E_b(E_b-e)}]$, and the arccosh term gives $-e/[2\sqrt{E_b(E_b-e)}]$. Their sum is $\sqrt{(E_b-e)/E_b}$, so at the Fermi level
\begin{equation}
\frac{\partial b}{\partial\phi_B}=\frac{1}{E_{00}}\sqrt{\frac{\phi_B}{E_b}}=6.35\ \mathrm{eV^{-1}} .
\end{equation}
A barrier fall of about $\ln(1.081)/6.35=0.012$ eV would raise the conductance by 8.1 percent with no thermal spreading of the electrons. The full zero-temperature integral gives 11 meV. It is slightly smaller because electrons below the Fermi level have smaller $e$ and respond more strongly.

\emph{A real contact.} The doping found here is high but within reach of heavily doped GaN contact layers. The resistivity is low beside a rough range of $10^{-7}$ to $10^{-5}\ \Omega\,$cm$^2$ for practical GaN contacts. The fixed barrier is a dangerous assumption for the inversion: the GaN gap shrinks by several tens of meV between low temperature and 300 K, and if even 11 meV of this appeared in the barrier, it would match the whole signal. The image force is also large. With the static permittivity it lowers the barrier top by 0.27 eV, to 0.18 eV above the Fermi level. The top then lies only 0.3 nm from the metal, about one lattice spacing, where a continuum image potential is doubtful; a high-frequency permittivity of about $5.35\,\epsilon_0$ in the image term would give 0.35 eV. The calculated rise changes modestly, from 9.0 to 9.5 percent, but WKB is crude for so low a barrier, and 0.45 eV must be read as the barrier before this lowering. Finally, the mean donor spacing, 2.4 nm, is close to the depletion width, 3.2 nm, so the smooth donor charge is itself doubtful; its effect on $E_{00}$ is not estimated here. The value 0.12 eV is the answer of the standard correction for the stated barrier and band under full depletion; allowing for the remaining electrons in the same formula moves it to about 0.136 eV. Neither value includes the transmission prefactor. When the numerical Schr\"odinger transmission into the 5.5 eV free-electron metal is combined with the local electron density at each temperature, the two corrections nearly cancel and the inversion gives about 0.121 eV, still without image force. Either would also need separate evidence that the barrier stays fixed to about 1 meV: a fall of that size supplies about 0.7 of the 8.1 percentage points, which by the sensitivity found in part (e) shifts $E_{00}$ by about 3 percent. The permittivity and mass must stay fixed as well: at fixed doping a 1 percent rise in either lowers the conductance by about 1.5 percent. Further values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
Effective mass: 0.20 electron masses
Relative permittivity: 8.9
Barrier phi_B: 0.45 eV
Temperature: 300 K; kT: 0.02585 eV
Given conductance increase: 8.1 percent
Root x: 0.67827; two-term series: 0.67708
Slope c1: 8.3514 1/eV; c1*kT: 0.2159
Shortcut E00 (L=1): 0.1197 eV
Barrier ratio phi_B/u_F needed for L=1: 1.3811
Self-consistent E00: 0.1201 eV
Self-consistent doping N: 7.454e+19 cm^-3
Fermi energy u_F: 0.3229 eV; phi_B/u_F: 1.3935
Factor L: 1.0034; band bending E_b: 0.7729 eV
High-barrier log factor: 0.8591
E00 from log factor at same u_F: 0.1029 eV
Forward-test increase: 8.1000 percent
For phi_B 0.30 eV: E00 0.1083 eV, N 6.057e+19 cm^-3
For phi_B 0.60 eV: E00 0.1291 eV, N 8.605e+19 cm^-3
For phi_B 0.80 eV: E00 0.1385 eV, N 9.900e+19 cm^-3
For increase 7.6 percent: E00 0.1226 eV
For increase 8.6 percent: E00 0.1179 eV
Depletion width: 3.194 nm; mean donor spacing: 2.376 nm
WKB exponent at Fermi level: 2.2117; transmission: 0.1095
Contact resistivity, standard, 300 K: 2.180e-08 ohm cm2
Contact resistivity, full WKB, 300 K: 2.660e-08 ohm cm2
Increase with band bottom only: 8.686 percent
Increase with bottom and curvature: 9.594 percent
Chemical-potential shift: -1.719 meV
Increase with shift also included: 8.999 percent
E00 from full WKB inversion: 0.1245 eV
N from full WKB inversion: 8.003e+19 cm^-3
Energies times 1: relative error of increase 18.449 percent
Energies times 10: relative error of increase 1.931 percent
Energies times 100: relative error of increase 0.198 percent
Barrier top with static image force: 0.1768 eV above Fermi level
Image-force lowering: 0.2732 eV
Increase with image force: 9.465 percent
Exponent change per barrier change: 6.351 1/eV
Barrier fall that imitates the signal: 11.33 meV
Over-barrier fraction at 300 K, no image force: 6.10e-08
Rough gap for nonparabolicity: 3.4 eV; u_F becomes 0.3054 eV
\end{verbatim}
